# Conductivity of a very thin metal film with fully diffuse surfaces: test program

```python
"""
Thin-film conductivity with fully diffuse surfaces.
Result under test, for k = d/lambda much below one:
    sigma/sigma0 = (3k/4) * (ln(1/k) + 1 - gamma) + R,   0 < R < k^2/2
d: film thickness, lambda: bulk mean free path, sigma0: bulk conductivity,
gamma: Euler's constant, mu: |cosine| of the angle to the film normal.
Lengths inside the functions are in units of lambda.
"""
import numpy as np
import mpmath as mp
from scipy.integrate import quad
from scipy.special import expn
from scipy.constants import hbar, e as charge

mp.mp.dps = 40
GAMMA = float(mp.euler)
x_gl, w_gl = np.polynomial.legendre.leggauss(200)
MU, W_MU = 0.5 * (x_gl + 1), 0.5 * w_gl


def thin_formula(k):
    return 0.75 * k * (mp.log(1 / mp.mpf(k)) + 1 - mp.euler)


def full_ratio(k):
    """Closed form for diffuse surfaces at any thickness."""
    k = mp.mpf(k)
    return 1 - 3 / (8 * k) + 3 / (2 * k) * (mp.expint(3, k) - mp.expint(5, k))


def direction_gain(mu, k, p=0.0):
    """Depth-averaged shift of electrons at mu; p is the specular fraction."""
    loss = -np.expm1(-k / mu)
    return 1 - (mu / k) * (1 - p) * loss / (1 - p * np.exp(-k / mu))


def specular_ratio(k, p):
    return 1.5 * np.sum(W_MU * (1 - MU**2) * direction_gain(MU, k, p))


def transport_solution(k, p=0.0, cells=2000):
    """Finite-difference solution of mu dg/dx + g = 1 across the film."""
    h = k / cells
    up, down = MU / h + 0.5, MU / h - 0.5

    def sweep(start):
        g, total = start.copy(), np.zeros_like(MU)
        for _ in range(cells):
            new = (down * g + 1) / up
            total += 0.5 * (g + new) / cells
            g = new
        return g, total

    end, mean = sweep(np.zeros_like(MU))
    if p > 0:
        # mirror symmetry: arriving electrons equal those at the far wall
        start = p * end / (1 - p * (down / up)**cells)
        end, mean = sweep(start)
    return 1.5 * np.sum(W_MU * (1 - MU**2) * mean)


def path_sampling(k, mass_ratio=1.0, samples=2000000):
    """Random points and 3D directions; path traced back to the wall."""
    rng = np.random.default_rng(7)
    nz = rng.uniform(-1, 1, samples)
    phi = rng.uniform(0, 2 * np.pi, samples)
    depth = rng.uniform(0, k, samples)
    nx2 = (1 - nz**2) * np.cos(phi)**2
    distance = np.where(nz > 0, depth, k - depth)
    flight = distance * np.sqrt(mass_ratio) / np.abs(nz)
    value = -3 * nx2 * np.expm1(-flight)
    return value.mean(), value.std() / np.sqrt(samples)


def current_part(k, low, high):
    """Part of sigma/sigma0 carried by directions low < mu < high."""
    def f(y):
        m = np.exp(y)
        return m * (1 - m * m) * direction_gain(m, k)
    return 1.5 * quad(f, np.log(low), np.log(high), limit=200)[0]


# Closed form against the transport equation and against sampled paths
for k in (0.1, 1.0):
    assert abs(transport_solution(k) - float(full_ratio(k))) < 2e-6
    sampled, error = path_sampling(k)
    assert abs(sampled - float(full_ratio(k))) < 5 * error
assert abs(transport_solution(0.1, 0.2) - specular_ratio(0.1, 0.2)) < 2e-6
sampled, error = path_sampling(0.1, 2.0)
assert abs(sampled - float(full_ratio(0.1 * np.sqrt(2)))) < 5 * error

# Nonlocal kernel: angular integral, normalization, average over the film
for s in (0.05, 0.5, 2.0):
    angular = quad(lambda m: (1 - m*m) / m * np.exp(-s / m), 0, 1)[0]
    assert abs(angular - (expn(1, s) - expn(3, s))) < 1e-7


def kernel(s):
    return 0.75 * (expn(1, s) - expn(3, s))


norm = 2 * (quad(kernel, 0, 1)[0] + quad(kernel, 1, np.inf)[0])
assert abs(norm - 1) < 1e-7
for k in (0.01, 0.1, 1.0):
    pair_average = 2 / k * quad(lambda s: (k - s) * kernel(s), 0, k)[0]
    assert abs(pair_average - float(full_ratio(k))) < 1e-7

# Euler's constant from its sum, its integral and the exponential integral
n_sum = 1000000
gamma_sum = np.sum(1 / np.arange(1, n_sum + 1)) - np.log(n_sum)
gamma_int = -(quad(lambda u: np.exp(-u) * np.log(u), 0, 1)[0]
              + quad(lambda u: np.exp(-u) * np.log(u), 1, np.inf)[0])
assert abs(gamma_sum - gamma_int) < 1e-6    # sum is late by 1/(2n)
for s in (0.01, 0.5, 3.0):
    tail = quad(lambda u: -np.expm1(-u) / u, 0, s)[0]
    assert abs(expn(1, s) - (-np.log(s) - gamma_int + tail)) < 1e-7
    r = expn(1, s) - expn(3, s) + np.log(s) + gamma_int + 0.5
    assert 0 < r < 2 * s

# Remainder: two-sided bound and limiting coefficient
for k in (1e-6, 1e-4, 1e-2, 0.1, 0.5, 1, 3, 10):
    remainder = full_ratio(k) - thin_formula(k)
    assert 0 < remainder < mp.mpf(k)**2 / 2
k_small = 1e-4
coefficient = float((full_ratio(k_small) - thin_formula(k_small)) / k_small**2)
assert abs(coefficient - 0.5) < 1e-3

# The logarithm comes from directions with k < mu < 1
inner = [current_part(k, 1e-12 * k, k) / k for k in (1e-3, 1e-4)]
outer = [current_part(k, k, 1.0) / k for k in (1e-3, 1e-4)]
assert abs(inner[1] - inner[0]) < 1e-5
assert abs(outer[1] - outer[0] - 0.75 * np.log(10)) < 1e-3

print(f"Euler gamma = {GAMMA:.6f}, 1 - gamma = {1 - GAMMA:.6f}")
print(f"remainder/k^2 at k = {k_small:g}: {coefficient:.5f}")
print(f"part/k from mu<k, at k=1e-3, 1e-4: {inner[0]:.4f}, {inner[1]:.4f}")
print(f"part/k from mu>k, at k=1e-3, 1e-4: {outer[0]:.4f}, {outer[1]:.4f}")
print("k | full ratio | thin formula | log only | formula error (%)")
for k in (0.001, 0.01, 0.1, 0.3, 1.0):
    full, thin = float(full_ratio(k)), float(thin_formula(k))
    log_only = 0.75 * k * np.log(1 / k)
    print(f"{k:g} | {full:.6f} | {thin:.6f} | {log_only:.6f} | "
          f"{100 * (thin / full - 1):.2f}")

# Rhodium film: rough inputs, resistivity in microohm cm, lengths in nm
thickness, rho_warm, path_warm, cooling = 6.0, 5.0, 6.0, 10.0
rho_cold, path_cold = rho_warm / cooling, path_warm * cooling
k_cold, k_warm = thickness / path_cold, thickness / path_warm
ratio_cold, ratio_warm = float(full_ratio(k_cold)), float(full_ratio(k_warm))
thin_cold = float(thin_formula(k_cold))
film_cold, film_warm = rho_cold / ratio_cold, rho_warm / ratio_warm
film_thin = rho_cold / thin_cold
film_log = rho_cold / (0.75 * k_cold * np.log(1 / k_cold))
print(f"Rh film thickness = {thickness:.1f} nm (chosen)")
print(f"warm bulk: {rho_warm:.1f} microohm cm, path {path_warm:.0f} nm (rough)")
print(f"cold bulk: {rho_cold:.1f} microohm cm, path {path_cold:.0f} nm (rough)")
print(f"k cold = {k_cold:.2f}, k warm = {k_warm:.2f}")
print(f"cold film, thin formula: {film_thin:.3f} microohm cm")
print(f"cold film, full ratio: {film_cold:.3f} microohm cm")
print(f"cold film, logarithm only: {film_log:.3f} microohm cm")
print(f"cold sheet resistance, thin formula: {10*film_thin/thickness:.3f} ohm")
print(f"warm film, full ratio: {film_warm:.3f} microohm cm")
print(f"cooling gain: bulk {cooling:.1f}, film {film_warm / film_cold:.2f}")
grazing = current_part(k_cold, 1e-12 * k_cold, k_cold)
bulk_share = 1.5 * (k_cold - k_cold**3 / 3)
print(f"share of current from mu<k: bulk {100 * bulk_share:.1f} %, "
      f"film {100 * grazing / ratio_cold:.1f} %")


# Phonon resistivity at the temperature of use
def bloch_gruneisen(t):
    return t**5 * quad(lambda x: x**5 / (np.expm1(x) * -np.expm1(-x)),
                       0, 1 / t)[0]


debye, t_cold, t_warm = 480.0, 77.0, 300.0
phonon = rho_warm * bloch_gruneisen(t_cold/debye) / bloch_gruneisen(t_warm/debye)
print(f"temperatures {t_cold:.0f} and {t_warm:.0f} K, Debye {debye:.0f} K (rough)")
print(f"Bloch-Gruneisen cold phonon part: {phonon:.3f} microohm cm")

# Effects left out of the model, sized for the cold film
p_part = 0.2
film_p = rho_cold / specular_ratio(k_cold, p_part)
print(f"specular fraction {p_part:.1f}: film {film_p:.3f} microohm cm")
reflection, grain = 0.3, thickness
alpha = path_cold / grain * reflection / (1 - reflection)
grain_ratio = 3 * quad(lambda c: c**3 / (c + alpha), 0, 1)[0]
rho_grain = rho_cold / grain_ratio
path_grain = path_cold * grain_ratio
film_grain = rho_grain / float(full_ratio(thickness / path_grain))
print(f"grains {grain:.0f} nm, reflection {reflection:.1f}: alpha = {alpha:.3f}")
print(f"grains without surfaces: {rho_grain:.3f} microohm cm")
print(f"effective path with grains: {path_grain:.2f} nm")
print(f"grains with surfaces: {film_grain:.3f} microohm cm")
mass = 2.0
film_mass = rho_cold / float(full_ratio(k_cold * np.sqrt(mass)))
print(f"out-of-plane mass x{mass:.0f}: film {film_mass:.3f} microohm cm")
rho_path = rho_cold * 1e-8 * path_cold * 1e-9
print(f"bulk resistivity times path = {rho_path:.2e} ohm m^2")
for spheres in (1, 4):
    k_fermi = np.sqrt(3 * np.pi**2 * hbar / (spheres * charge**2 * rho_path))
    step = np.pi / (k_fermi * thickness * 1e-9)
    levels = step * np.arange(1, int(1 / step) + 1)
    weight = 1 - levels**2
    ratio_q = np.sum(weight * direction_gain(levels, k_cold)) / np.sum(weight)
    print(f"{spheres} sphere(s): kF {k_fermi * 1e-9:.2f} 1/nm, "
          f"{len(levels)} subbands, lowest mu {step:.4f}, "
          f"film {rho_cold / ratio_q:.3f} microohm cm")

print("all good")
```

Printed output:

```
Euler gamma = 0.577216, 1 - gamma = 0.422784
remainder/k^2 at k = 0.0001: 0.49993
part/k from mu<k, at k=1e-3, 1e-4: 0.9145, 0.9145
part/k from mu>k, at k=1e-3, 1e-4: 4.5839, 6.3104
k | full ratio | thin formula | log only | formula error (%)
0.001 | 0.005498 | 0.005498 | 0.005181 | -0.01
0.01 | 0.037759 | 0.037710 | 0.034539 | -0.13
0.1 | 0.209133 | 0.204403 | 0.172694 | -2.26
0.3 | 0.405537 | 0.366020 | 0.270894 | -9.74
1 | 0.683857 | 0.317088 | 0.000000 | -53.63
Rh film thickness = 6.0 nm (chosen)
warm bulk: 5.0 microohm cm, path 6 nm (rough)
cold bulk: 0.5 microohm cm, path 60 nm (rough)
k cold = 0.10, k warm = 1.00
cold film, thin formula: 2.446 microohm cm
cold film, full ratio: 2.391 microohm cm
cold film, logarithm only: 2.895 microohm cm
cold sheet resistance, thin formula: 4.077 ohm
warm film, full ratio: 7.311 microohm cm
cooling gain: bulk 10.0, film 3.06
share of current from mu<k: bulk 14.9 %, film 43.6 %
temperatures 77 and 300 K, Debye 480 K (rough)
Bloch-Gruneisen cold phonon part: 0.294 microohm cm
specular fraction 0.2: film 1.916 microohm cm
grains 6 nm, reflection 0.3: alpha = 4.286
grains without surfaces: 3.387 microohm cm
effective path with grains: 8.86 nm
grains with surfaces: 5.703 microohm cm
out-of-plane mass x2: film 1.911 microohm cm
bulk resistivity times path = 3.00e-16 ohm m^2
1 sphere(s): kF 20.14 1/nm, 38 subbands, lowest mu 0.0260, film 2.574 microohm cm
4 sphere(s): kF 10.07 1/nm, 19 subbands, lowest mu 0.0520, film 2.767 microohm cm
all good
```
